# Inverse-Root Edge Flux in Diffusion-Limited Etching Beside a Coplanar Mask: a program that tests the result

```python
# Result under test: diffusion-limited etching of a flat crystal (x > 0, y = 0)
# beside a coplanar inert mask (x < 0, y = 0) has, at each time t > 0, the edge flux
#   J = c0 D^(3/4) t^(-1/4) / (Gamma(3/4) sqrt(pi x)),   x << sqrt(D t),
# and, under a steady diffusion layer of thickness delta,
#   J = (D c0/delta) / sqrt(1 - exp(-pi x/delta)).
# D: diffusivity, c0: etchant concentration, x: distance from the mask edge.
# Numerical work uses lengths in delta, times in delta^2/D, fluxes in D c0/delta.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.special import gamma
from scipy.constants import N_A
import sympy as sy
import mpmath as mp

# ---------- example inputs (rough typical values, GaAs in bromine-methanol) ----------
D = 1.5e-5            # cm2/s
c0 = 1.0e-5           # mol/cm3
delta = 50e-4         # cm
lattice = 0.565e-7    # cm, four GaAs units per cubic cell
br2_per_gaas = 3
t_early, t_late = 0.1, 5.0     # s
surface_rates = (1.0, 0.1)     # cm/s, assumed
mask_step = 0.1e-4             # cm
flow_length = 1.0              # cm, distance over which the layer has grown
um = 1e-4 / delta              # one micrometre in units of delta
T1, T2 = t_early * D / delta**2, t_late * D / delta**2


def graded_edges(length, first, growth):
    n = int(np.ceil(np.log(1 + length * (growth - 1) / first) / np.log(growth)))
    widths = first * growth ** np.arange(n)
    return np.concatenate(([0.0], np.cumsum(widths * length / widths.sum())))


class Cell:
    """Finite volumes for diffusion in the layer; rate = ks*delta/D on the crystal."""

    def __init__(self, refine=1.0, rate=np.inf, step=0.0):
        first, growth = 1e-4 / refine, 1.1 ** (1 / refine)
        left = graded_edges(4.0, first, growth)
        right = graded_edges(3.0, first, growth)
        xe = np.concatenate((-left[::-1], right[1:]))
        ye = graded_edges(1.0, first, growth)
        if step > 0:
            ye[np.argmin(abs(ye - step))] = step
        hx, hy = np.diff(xe), np.diff(ye)
        self.x, self.y = (xe[1:] + xe[:-1]) / 2, (ye[1:] + ye[:-1]) / 2
        self.hx, self.shape = hx, (len(hx), len(hy))
        fluid = ~((self.x[:, None] < 0) & (self.y[None, :] < step))
        gx = hy[None, :] / ((hx[1:] + hx[:-1]) / 2)[:, None]
        gx = gx * fluid[1:] * fluid[:-1]
        gy = hx[:, None] / ((hy[1:] + hy[:-1]) / 2)[None, :]
        gy = gy * fluid[:, 1:] * fluid[:, :-1]
        self.wall = np.where(self.x > 0, 1 / (hy[0] / 2 + 1 / rate), 0.0)
        top = hx / (hy[-1] / 2)
        diag = (~fluid).astype(float)
        diag[1:] += gx
        diag[:-1] += gx
        diag[:, 1:] += gy
        diag[:, :-1] += gy
        diag[:, 0] += self.wall * hx
        diag[:, -1] += top
        idx = np.arange(diag.size).reshape(self.shape)
        a = np.concatenate((idx[1:].ravel(), idx[:, 1:].ravel()))
        b = np.concatenate((idx[:-1].ravel(), idx[:, :-1].ravel()))
        g = np.concatenate((gx.ravel(), gy.ravel()))
        off = sp.coo_matrix((-g, (a, b)), shape=(diag.size, diag.size))
        self.K = (sp.diags(diag.ravel()) + off + off.T).tocsc()
        source = np.zeros(self.shape)
        source[:, -1] = top
        self.source = source.ravel()
        self.volume = (hx[:, None] * hy[None, :]).ravel()

    def factor(self, matrix):
        return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                    diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))

    def flux(self, c):
        return self.wall * c.reshape(self.shape)[:, 0]

    def steady_flux(self):
        return self.flux(self.factor(self.K).solve(self.source))

    def march(self, c, dose, duration, steps):
        """L-stable two-stage implicit steps; dose is the time integral of the flux."""
        g, dt = 1 - 1 / np.sqrt(2), duration / steps
        lu = self.factor(sp.diags(self.volume) + g * dt * self.K)
        for _ in range(steps):
            c1 = lu.solve(self.volume * c + g * dt * self.source)
            mid = c + (1 - g) / g * (c1 - c)
            c = lu.solve(self.volume * mid + g * dt * self.source)
            dose = dose + dt * ((1 - g) * self.flux(c1) + g * self.flux(c))
        return c, dose

    def at(self, values, x):
        on = self.x > 0
        xs = self.x[on]
        return np.interp(x, xs, values[on] * np.sqrt(xs)) / np.sqrt(x)

    def excess(self, J):
        on = self.x > 0
        return np.sum((J[on] - J[-1]) * self.hx[on])


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


# ---------- analytic side ----------
def image_flux(s, x):
    k = mp.sqrt(s)
    return k / s * (mp.erf(mp.sqrt(k * x)) + mp.exp(-k * x) / mp.sqrt(mp.pi * k * x))


def invert(f, t):
    return float(mp.invertlaplace(f, t, method="talbot"))


def flux_exact(x, t):
    return invert(lambda s: image_flux(s, x), t)


def dose_exact(x, t):
    return invert(lambda s: image_flux(s, x) / s, t)


def flux_edge(x, t):
    return t ** -0.25 / (gamma(0.75) * np.sqrt(np.pi * x))


def layer_flux(x):
    return 1 / np.sqrt(1 - np.exp(-np.pi * x))


# ---------- symbolic test of the transformed derivative ----------
r, th, k = sy.symbols("r theta k", positive=True)
W = sy.exp(-k * r) * sy.sin(th / 2) / sy.sqrt(r)
lap = sy.diff(r * sy.diff(W, r), r) / r + sy.diff(W, th, 2) / r**2
assert sy.simplify(lap - k**2 * W) == 0
assert W.subs(th, 0) == 0 and sy.diff(W, th).subs(th, sy.pi) == 0


# ---------- transient simulation ----------
def history(refine, n):
    cell = Cell(refine)
    c, dose = np.ones(cell.volume.size), np.zeros(cell.shape[0])
    c, dose = cell.march(c, dose, T1 / 2, n)
    J_half = cell.flux(c)
    c, dose = cell.march(c, dose, T1 / 2, n)
    J1, c1, dose1 = cell.flux(c), c.reshape(cell.shape)[:, 0], dose
    c, dose = cell.march(c, dose, T2 - T1, n + n // 2)
    return cell, J_half, J1, c1, dose1, cell.flux(c), dose


cell, J_half, J1, c_wall, dose1, J2, dose2 = history(1.0, 100)
coarse = history(0.7, 60)
for x in (um, 5 * um, 10 * um):
    close(cell.at(J1, x), flux_exact(x, T1), 0.015)
    close(cell.at(dose1, x), dose_exact(x, T1), 0.02)
    close(cell.at(J2, x), layer_flux(x), 0.015)
near = 0.25 * um
close(cell.at(J1, near), flux_edge(near, T1), 0.025)
close(cell.at(J_half, near) / cell.at(J1, near), 2 ** 0.25, 0.01)
close(flux_exact(1e-6, T1), flux_edge(1e-6, T1), 1e-4)
next_term = gamma(0.75) / gamma(0.25) * um / np.sqrt(T1)
close(flux_exact(um, T1), flux_edge(um, T1) * (1 + next_term), 3e-3)
uniform = 1 / np.sqrt(np.pi * T1)
close(cell.at(J1, 5 * np.sqrt(T1)), uniform, 0.01)
close(J1[-1], uniform, 0.01)
d_mask = 5 * um
mask_exact = invert(lambda s: mp.erf(mp.sqrt(mp.sqrt(s) * d_mask)) / s, T1)
mask_numeric = np.interp(-d_mask, cell.x, c_wall)
close(mask_numeric, mask_exact, 0.015)
excess_early = cell.excess(J1)
close(excess_early, 0.5, 0.02)


def slope(c, J, a, b):
    return np.log(c.at(J, b) / c.at(J, a)) / np.log(b / a)


slope_early = slope(cell, J1, 0.1 * um, 0.5 * um)
assert abs(slope_early + 0.5) < 0.025

# ---------- steady layer, finite surface rate and mask step, on two grids ----------
rates = [ks * delta / D for ks in surface_rates]
step = mask_step / delta
results = []
for refine in (1.0, 2.0):
    ideal = Cell(refine)
    Ji = ideal.steady_flux()
    row = [ideal.at(Ji, um)]
    for rate in rates:
        cr = Cell(refine, rate=rate)
        Jr = cr.steady_flux()
        edge = Jr[cr.x > 0][0]
        assert edge < rate
        row += [cr.at(Jr, um) / ideal.at(Ji, um), edge]
    cs = Cell(refine, step=step)
    Js = cs.steady_flux()
    row.append(cs.at(Js, um) / ideal.at(Ji, um))
    results.append(row)
fine = np.array(results[1])
shift = 100 * np.max(abs(np.array(results[0]) / fine - 1))
assert shift < 3.0
close(fine[0], layer_flux(um), 0.01)
slope_layer = slope(ideal, Ji, 0.1 * um, 0.5 * um)
assert abs(slope_layer + 0.5) < 0.02
slope_foot = slope(cs, Js, step / 10, step / 4)
assert abs(slope_foot) < 0.15
excess_layer = ideal.excess(Ji)
close(excess_layer, 2 * np.log(2) / np.pi, 0.02)

# ---------- example in engineering units ----------
molar_volume = N_A * lattice**3 / 4
beta = molar_volume * c0 / br2_per_gaas
rate_unit = beta * D / delta * 1e7          # nm/s
depth_unit = beta * delta * 1e7             # nm
on = cell.x > 0
ratio = dose2[on] * beta / cell.x[on]
x_flat = np.interp(-np.log(0.1), -np.log(ratio), cell.x[on]) / um
depth_shift = 100 * abs(coarse[0].at(coarse[6], um) / cell.at(dose2, um) - 1)
assert depth_shift < 3.0
shear = D * flow_length / delta**3

print(f"D = {D:.2e} cm2/s; c0 = {c0*1e3:.3f} mol/L; delta = {delta*1e4:.0f} um")
print(f"GaAs lattice constant (rough) = {lattice*1e7:.3f} nm")
print(f"GaAs molar volume = {molar_volume:.2f} cm3/mol")
print(f"Br2 per GaAs = {br2_per_gaas}; volume etched per liquid volume = {beta:.3e}")
print(f"Layer diffusion time delta^2/D = {delta**2/D:.3f} s")
print(f"Early time = {t_early:.2f} s; sqrt(Dt) = {np.sqrt(D*t_early)*1e4:.2f} um")
print(f"Gamma(3/4) = {gamma(0.75):.4f}; Gamma(3/4)/Gamma(1/4) = "
      f"{gamma(0.75)/gamma(0.25):.4f}")
print(f"Early uniform rate far from edge = {uniform*rate_unit:.2f} nm/s")
for n in (1, 5, 10):
    x = n * um
    print(f"Early rate at {n} um: edge law {flux_edge(x,T1)*rate_unit:.2f}, "
          f"full {flux_exact(x,T1)*rate_unit:.2f}, "
          f"grid {cell.at(J1,x)*rate_unit:.2f} nm/s")
print(f"Early depth at 1 um = {dose_exact(um,T1)*depth_unit:.3f} nm")
print(f"Early log slope, 0.1 to 0.5 um, grid = {slope_early:.4f}")
print(f"Flux ratio t=0.05 s to 0.1 s at 0.25 um, grid = "
      f"{cell.at(J_half,near)/cell.at(J1,near):.4f}; 2^(1/4) = {2**0.25:.4f}")
print(f"Early c/c0 on mask 5 um from edge: formula {mask_exact:.4f}, "
      f"grid {mask_numeric:.4f}")
print(f"Early edge excess / (D c0): grid {excess_early:.4f}, formula {0.5:.4f}")
print(f"Steady rate far from edge = {rate_unit:.3f} nm/s")
for n in (1, 5, 10, 50):
    x = n * um
    print(f"Steady rate at {n} um: edge law {rate_unit/np.sqrt(np.pi*x):.3f}, "
          f"full {layer_flux(x)*rate_unit:.3f} nm/s")
print(f"Steady rate at 1 um, fine grid = {fine[0]*rate_unit:.3f} nm/s")
print(f"Steady log slope, 0.1 to 0.5 um, grid = {slope_layer:.4f}")
print(f"Steady edge excess / (D c0): grid {excess_layer:.4f}, "
      f"formula {2*np.log(2)/np.pi:.4f}")
print(f"Depth after {t_late:.0f} s at 1 um = {cell.at(dose2,um)*depth_unit:.1f} nm")
print(f"Depth after {t_late:.0f} s at 5 um = {cell.at(dose2,5*um)*depth_unit:.1f} nm")
print(f"Depth after {t_late:.0f} s far away = {dose2[-1]*depth_unit:.1f} nm")
print(f"Shift of depth at 1 um on coarser grid and steps = {depth_shift:.2f} %")
print(f"Depth equals 10 % of x after {t_late:.0f} s at x = {x_flat:.2f} um")
for i, ks in enumerate(surface_rates):
    print(f"Surface rate {ks:.1f} cm/s: D/ks = {D/ks*1e4:.2f} um; "
          f"steady flux at 1 um / ideal = {fine[1+2*i]:.3f}")
    print(f"  etch rate in first cell = {fine[2+2*i]*rate_unit:.2f} nm/s; "
          f"cap ks*c0 = {rates[i]*rate_unit:.1f} nm/s")
print(f"Mask step {mask_step*1e4:.2f} um: steady flux at 1 um / ideal = {fine[5]:.3f}")
print(f"Log slope at foot of mask step, grid = {slope_foot:.4f}")
print(f"Largest shift of steady rates and ratios (not slopes) on halving cells = {shift:.2f} %")
print(f"Shear rate scale without Leveque prefactor = {shear:.0f} 1/s; cross-flow length sqrt(D/shear rate) = "
      f"{np.sqrt(D/shear)*1e4:.2f} um")
print("tests ok")
```

Output:

```
D = 1.50e-05 cm2/s; c0 = 0.010 mol/L; delta = 50 um
GaAs lattice constant (rough) = 0.565 nm
GaAs molar volume = 27.15 cm3/mol
Br2 per GaAs = 3; volume etched per liquid volume = 9.051e-05
Layer diffusion time delta^2/D = 1.667 s
Early time = 0.10 s; sqrt(Dt) = 12.25 um
Gamma(3/4) = 1.2254; Gamma(3/4)/Gamma(1/4) = 0.3380
Early uniform rate far from edge = 6.25 nm/s
Early rate at 1 um: edge law 17.86, full 18.36, grid 18.37 nm/s
Early rate at 5 um: edge law 7.99, full 9.14, grid 9.14 nm/s
Early rate at 10 um: edge law 5.65, full 7.33, grid 7.33 nm/s
Early depth at 1 um = 2.577 nm
Early log slope, 0.1 to 0.5 um, grid = -0.4975
Flux ratio t=0.05 s to 0.1 s at 0.25 um, grid = 1.1926; 2^(1/4) = 1.1892
Early c/c0 on mask 5 um from edge: formula 0.5591, grid 0.5590
Early edge excess / (D c0): grid 0.4993, formula 0.5000
Steady rate far from edge = 2.715 nm/s
Steady rate at 1 um: edge law 10.833, full 11.004 nm/s
Steady rate at 5 um: edge law 4.845, full 5.230 nm/s
Steady rate at 10 um: edge law 3.426, full 3.976 nm/s
Steady rate at 50 um: edge law 1.532, full 2.776 nm/s
Steady rate at 1 um, fine grid = 11.008 nm/s
Steady log slope, 0.1 to 0.5 um, grid = -0.4983
Steady edge excess / (D c0): grid 0.4409, formula 0.4413
Depth after 5 s at 1 um = 58.3 nm
Depth after 5 s at 5 um = 27.9 nm
Depth after 5 s far away = 15.1 nm
Shift of depth at 1 um on coarser grid and steps = 0.02 %
Depth equals 10 % of x after 5 s at x = 0.70 um
Surface rate 1.0 cm/s: D/ks = 0.15 um; steady flux at 1 um / ideal = 1.054
  etch rate in first cell = 48.62 nm/s; cap ks*c0 = 905.1 nm/s
Surface rate 0.1 cm/s: D/ks = 1.50 um; steady flux at 1 um / ideal = 0.890
  etch rate in first cell = 15.41 nm/s; cap ks*c0 = 90.5 nm/s
Mask step 0.10 um: steady flux at 1 um / ideal = 1.049
Log slope at foot of mask step, grid = -0.0143
Largest shift of steady rates and ratios (not slopes) on halving cells = 1.25 %
Shear rate scale without Leveque prefactor = 120 1/s; cross-flow length sqrt(D/shear rate) = 3.54 um
tests ok
```
